# When a measured H/D capture ratio is not the reaction ratio: a numerical check

```python
"""
Result under test: for steady capture of H and D by dilute spherical traps,
    S = k_H/k_D = w_H*delta + (1 - w_H)*rho,
so the measured ratio S runs from the intrinsic ratio rho (slow contact
reaction) to the diffusivity ratio delta (fast contact reaction).
Symbols: a = intrinsic contact rate constant, d = 4 pi R D = diffusion-limited
rate constant, k = a d/(a+d), w = k/d, rho = a_H/a_D, delta = D_H/D_D.
Units inside the program: cm, s, eV, K (SI for masses and the Coulomb range).
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal, solve_banded
from scipy.optimize import brentq
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import spsolve
from scipy.special import erfcx, ive

KB = const.k / const.e
M_E = const.m_e
DELTA = np.sqrt((const.physical_constants["deuteron mass"][0] + M_E)
                / (const.m_p + M_E))

# Chosen model parameters (rough regime of atomic H in thermal SiO2)
T0 = 300.0
RADIUS = 0.5e-7
SHELL = 0.1e-7
ATTEMPT = 1e13
D_PREF, E_DIFF = 1e-4, 0.20
E_CONTACT, GAP = 0.30, 0.035
TRAPS = 1e17
ATOMS = 1e13
A_PREF = 4 * np.pi * RADIUS**2 * SHELL * ATTEMPT


def series_rate(a, d):
    return a * d / (a + d)


def diffusivity(T):
    return D_PREF * np.exp(-E_DIFF / (KB * T))


def constants_for(T, barrier=E_CONTACT, gap=GAP):
    """Return a_H, a_D, d_H, d_D."""
    a_h = A_PREF * np.exp(-barrier / (KB * T))
    a_d = A_PREF * np.exp(-(barrier + gap) / (KB * T))
    d_h = 4 * np.pi * RADIUS * diffusivity(T)
    return a_h, a_d, d_h, d_h / DELTA


def weighted_ratio(a_h, a_d, d_h, d_d):
    w = a_h / (a_h + d_h)
    return w * d_h / d_d + (1 - w) * a_h / a_d


def radial_rate(a, d, reach=1e5, cells=3000):
    """Steady capture rate from a finite-volume solution, c = 1 far away."""
    x = np.geomspace(1.0, reach, cells + 1)
    g = d * (0.5 * (x[1:] + x[:-1]))**2 / np.diff(x)
    band = np.zeros((3, cells))
    band[1] = g
    band[1, 1:] += g[:-1]
    band[1, 0] += a
    band[0, 1:] = -g[:-1]
    band[2, :-1] = -g[:-1]
    source = np.zeros(cells)
    source[-1] = g[-1]
    return a * solve_banded((1, 1), band, source)[0]


# Steady rates and isotope ratio against the radial solution
barriers = [0.05, 0.20, 0.30, 0.40, 0.50]
for E in barriers:
    a_h, a_d, d_h, d_d = constants_for(T0, E)
    num_h, num_d = radial_rate(a_h, d_h), radial_rate(a_d, d_d)
    assert abs(num_h / series_rate(a_h, d_h) - 1) < 1e-4
    assert abs(num_h / num_d / weighted_ratio(a_h, a_d, d_h, d_d) - 1) < 1e-4
    assert DELTA < num_h / num_d < a_h / a_d


# Transient rate against eigenmode evolution of the radial diffusion equation
def transient_factor(h, tau):
    """k(t)/d, with h = a/d and tau = D t/R^2."""
    return h / (1 + h) * (1 + h * erfcx((1 + h) * np.sqrt(tau)))


x = np.geomspace(1.0, 300.0, 800)
mid = 0.5 * (x[1:] + x[:-1])
edges = np.concatenate(([x[0]], mid, [x[-1]]))
volume = np.diff(edges**3) / 3
g = mid**2 / np.diff(x)
for h in (0.3, 1.0, 10.0):
    diag = np.zeros(len(x))
    diag[:-1] += g
    diag[1:] += g
    diag[0] += h
    lam, modes = eigh_tridiagonal(diag / volume,
                                  -g / np.sqrt(volume[1:] * volume[:-1]))
    start = modes.T @ np.sqrt(volume)
    for tau in (0.03, 0.3, 3.0, 100.0):
        c_contact = modes[0] @ (np.exp(-lam * tau) * start)
        c_contact /= np.sqrt(volume[0])
        assert abs(h * c_contact / transient_factor(h, tau) - 1) < 3e-3


def transient_ratio(t, barrier):
    a_h, a_d, d_h, d_d = constants_for(T0, barrier)
    tau = diffusivity(T0) * t / RADIUS**2
    return (d_h * transient_factor(a_h / d_h, tau)
            / (d_d * transient_factor(a_d / d_d, tau / DELTA)))


# Main case
a_h, a_d, d_h, d_d = constants_for(T0)
k_h, k_d = series_rate(a_h, d_h), series_rate(a_d, d_d)
w_h, w_d = k_h / d_h, k_d / d_d
rho, S = a_h / a_d, k_h / k_d
D_h = diffusivity(T0)

# Inversion of a measured ratio that is 5 percent too high, with k_H exact
# and the whole error in k_D (an error in k_H would also change w_H)
S_high = 1.05 * S
rho_high = brentq(lambda r: k_h / series_rate(a_h / r, d_d) - S_high, 0.1, 50)
assert abs(rho_high - (S_high - w_h * DELTA) / (1 - w_h)) < 1e-8


# Apparent barriers: numerical slopes against the weighted means
def log_rates(beta):
    p = constants_for(1 / (KB * beta))
    return np.log([series_rate(p[0], p[2]), series_rate(p[1], p[3])])


beta0, step = 1 / (KB * T0), 1e-3
slopes = -(log_rates(beta0 + step) - log_rates(beta0 - step)) / (2 * step)
E_app_h = w_h * E_DIFF + (1 - w_h) * E_CONTACT
E_app_d = w_d * E_DIFF + (1 - w_d) * (E_CONTACT + GAP)
assert np.allclose(slopes, [E_app_h, E_app_d], atol=1e-6)

# Discrete hops to a trap that occupies one lattice site: return sum, checked
# on a finite ball of sites. The one-site trap is a smaller target than the
# sphere of radius R, which accounts for most of the drop in d.
G0 = quad(lambda t: ive(0, t / 3)**3, 0, 50, limit=200)[0]
G0 += quad(lambda t: ive(0, t / 3)**3, 50, np.inf, limit=200)[0]
L = 12
axis = np.arange(-L, L + 1)
X, Y, Z = np.meshgrid(axis, axis, axis, indexing="ij")
inside = X**2 + Y**2 + Z**2 < L**2
index = np.full(inside.shape, -1)
n_sites = int(inside.sum())
index[inside] = np.arange(n_sites)
rows, cols, rhs = [], [], np.zeros(n_sites)
for ax in range(3):
    for shift in (1, -1):
        neighbour = np.roll(index, shift, axis=ax)[inside]
        ok = neighbour >= 0
        rows.append(np.arange(n_sites)[ok])
        cols.append(neighbour[ok])
        rhs += ~ok
rows, cols = np.concatenate(rows), np.concatenate(cols)
hops = coo_matrix((-np.ones(len(rows)), (rows, cols)),
                  shape=(n_sites, n_sites)).tocsc()
centre = index[L, L, L]
for contact in (1.0, 20.0):
    diagonal = np.full(n_sites, 6.0)
    diagonal[centre] += contact
    ids = np.arange(n_sites)
    matrix = hops + coo_matrix((diagonal, (ids, ids))).tocsc()
    k_num = contact * spsolve(matrix, rhs)[centre]
    k_formula = 1 / (1 / contact + (G0 - 3 / (2 * np.pi * L)) / 6)
    assert abs(k_num / k_formula - 1) < 5e-3  # ball surface is not smooth
hop = RADIUS
d_lat = 6 * D_h * hop / G0
w_lat = a_h / (a_h + d_lat)
S_lat = weighted_ratio(a_h, a_d, d_lat, d_lat / DELTA)


# Film yield: captured fraction with two absorbing faces, using the k of an
# unbounded medium (the faces' own effect on k is neglected)
def captured(k, D, thickness):
    z = 0.5 * thickness * np.sqrt(k * TRAPS / D)
    return 1 - np.tanh(z) / z


def captured_numeric(k, D, thickness, n=2000):
    dz = thickness / n
    s = k * TRAPS * dz**2 / D
    band = np.full((3, n - 1), -1.0)
    band[1] = 2 + s
    return s * solve_banded((1, 1), band, np.ones(n - 1)).sum() / n


yields = {}
for nm in (10, 100):
    pair = [(k_h, D_h), (k_d, D_h / DELTA)]
    f = [captured(k, D, nm * 1e-7) for k, D in pair]
    f_num = [captured_numeric(k, D, nm * 1e-7) for k, D in pair]
    assert np.allclose(f, f_num, rtol=1e-4)
    yields[nm] = (f[0], f[0] / f[1])
assert abs(yields[10][1] / (S / DELTA) - 1) < 0.01

# Tunnelling through an unbounded parabolic diffusion barrier with an assumed
# quantum. The factors depend on the barrier shape, and zero-point energy, which
# is left out here, can raise or lower the diffusivity ratio.
HW = 0.10
factors = []
for quantum in (HW, HW / DELTA):
    u = quantum / (KB * T0)
    closed = (u / 2) / np.sin(u / 2)

    def thermal_flux(e, u=u):
        return np.exp(-e) / (1 + np.exp(-2 * np.pi * e / u))

    total = (quad(thermal_flux, -60, 0, limit=200)[0]
             + quad(thermal_flux, 0, 60, limit=200)[0])
    assert abs(total / closed - 1) < 1e-6
    factors.append(closed)
delta_tun = DELTA * factors[0] / factors[1]
d_tun = d_h * factors[0]
S_tun = weighted_ratio(a_h, a_d, d_tun, d_tun / delta_tun)

# Other neglected effects
SPREAD = 0.05
f_dis = np.exp(SPREAD / (KB * T0))
S_slow = weighted_ratio(a_h, a_d, d_h / f_dis, d_d / f_dis)
S_fastdiff = weighted_ratio(a_h, a_d, d_h * f_dis, d_d * f_dis)
lifetime = 1 / (k_h * TRAPS)
transient_shift = transient_ratio(lifetime, E_CONTACT) / S - 1
pair_loss = 4 * np.pi * 2 * D_h * RADIUS * ATOMS / (k_h * TRAPS)
BOND = 2.5
release = ATTEMPT * np.exp(-BOND / (KB * 500))
onsager = const.e**2 / (4 * np.pi * const.epsilon_0 * 3.9 * const.k * T0)

# Molecular hydrogen at interface dangling bonds: slow-contact limit
T_MOL, E_MOL, A_MOL = 500.0, 1.5, 1e-6
D_MOL_PREF, E_MOL_DIFF = 5e-4, 0.45
a_m = A_MOL * np.exp(-E_MOL / (KB * T_MOL))
rho_m = np.exp(GAP / (KB * T_MOL))
D_m = D_MOL_PREF * np.exp(-E_MOL_DIFF / (KB * T_MOL))
d_m = 2 * np.pi * RADIUS * D_m
S_m = series_rate(a_m, d_m) / series_rate(a_m / rho_m, d_m / DELTA)
assert abs(S_m / rho_m - 1) < 1e-5

# Fast contact hides the intrinsic ratio
S_fast = weighted_ratio(*constants_for(T0, 0.05))
S_fast_nogap = weighted_ratio(*constants_for(T0, 0.05, 0.0))
assert abs(S_fast / DELTA - 1) < 1e-3
assert abs(S_fast_nogap / DELTA - 1) < 1e-3

print(f"Temperature {T0:.0f} K; kT = {KB*T0:.5f} eV")
print(f"Contact radius {RADIUS*1e7:.2f} nm; shell {SHELL*1e7:.2f} nm")
print(f"Attempt rate {ATTEMPT:.1e} 1/s; contact prefactor {A_PREF:.3e} cm3/s")
print(f"Diffusion: prefactor {D_PREF:.1e} cm2/s, barrier {E_DIFF:.2f} eV")
print(f"Contact barriers H, D: {E_CONTACT:.3f}, {E_CONTACT+GAP:.3f} eV")
print(f"Trap density {TRAPS:.1e} cm^-3; H density {ATOMS:.1e} cm^-3")
print(f"Diffusivity H, D: {D_h:.3e}, {D_h/DELTA:.3e} cm2/s")
print(f"Diffusion-limited d_H, d_D: {d_h:.3e}, {d_d:.3e} cm3/s")
print(f"Contact constants a_H, a_D: {a_h:.3e}, {a_d:.3e} cm3/s")
print(f"Capture constants k_H, k_D: {k_h:.3e}, {k_d:.3e} cm3/s")
print(f"Weights w_H, w_D: {w_h:.4f}, {w_d:.4f}")
print(f"Intrinsic ratio rho = {rho:.3f}; diffusivity ratio = {DELTA:.4f}")
print(f"Measured ratio S = {S:.3f}")
print(f"Barrier gap misread as kT ln S: {KB*T0*np.log(S):.4f} eV")
print(f"Midpoint contact barrier: {KB*T0*np.log(A_PREF/d_h):.4f} eV")
print(f"S 5% high (error in k_D) gives rho = {rho_high:.3f} ({100*(rho_high/rho-1):.1f}% high)")
print(f"Apparent barriers H, D: {E_app_h:.4f}, {E_app_d:.4f} eV")
print(f"Gap from slope of ln S: {E_app_d-E_app_h:.4f} eV; true {GAP:.4f} eV")
for E in barriers:
    p = constants_for(T0, E)
    print(f"Barrier {E:.2f} eV: a_H/d_H = {p[0]/p[2]:.3e}, "
          f"w_H = {p[0]/(p[0]+p[2]):.5f}, S = {weighted_ratio(*p):.4f}")
for T in (200, 300, 400, 500):
    p = constants_for(T)
    print(f"T {T} K: w_H = {p[0]/(p[0]+p[2]):.4f}, "
          f"rho = {p[0]/p[1]:.3f}, S = {weighted_ratio(*p):.3f}")
print(f"Barrier 0.05 eV, no isotope gap (rho = 1): S = {S_fast_nogap:.4f}")
print(f"H2 inputs: {T_MOL:.0f} K, contact {A_MOL:.1e} cm3/s, {E_MOL:.2f} eV")
print(f"H2 diffusion: {D_MOL_PREF:.1e} cm2/s, {E_MOL_DIFF:.2f} eV")
print(f"H2: a = {a_m:.2e}, d = {d_m:.2e} cm3/s, a/d = {a_m/d_m:.1e}")
print(f"H2/D2: rho = {rho_m:.4f}, S = {S_m:.4f}")
print(f"Time R^2/D = {RADIUS**2/D_h*1e9:.1f} ns; "
      f"hop time = {hop**2/(6*D_h)*1e9:.2f} ns")
for t in (1e-7, 1e-5):
    print(f"t = {t*1e6:.1f} us: S main {transient_ratio(t, E_CONTACT):.3f}, "
          f"S fast contact {transient_ratio(t, 0.05):.3f}")
print(f"H lifetime {lifetime*1e3:.3f} ms; "
      f"S shift then {100*transient_shift:.3f} %")
print(f"Lattice return sum G0 = {G0:.5f}; hop length {hop*1e7:.2f} nm")
print(f"Lattice hops, one-site trap: d_H = {d_lat:.3e} cm3/s, w_H = {w_lat:.3f}, "
      f"S = {S_lat:.3f}")
print(f"Diffusion barrier +/-{SPREAD:.2f} eV: D factor {f_dis:.2f}, "
      f"S = {S_slow:.3f} / {S_fastdiff:.3f}")
print(f"Tunnelling, quantum {HW:.2f} eV: factors H, D "
      f"{factors[0]:.3f}, {factors[1]:.3f}")
print(f"Tunnelling: diffusivity ratio {delta_tun:.3f}, S = {S_tun:.3f}")
for nm, (fraction, ratio) in yields.items():
    print(f"Film {nm} nm: H captured {fraction:.4f}, "
          f"H/D yield ratio {ratio:.3f}")
print(f"Thin-film yield limit S/delta = {S/DELTA:.3f}")
print(f"H-H recombination / trap capture = {pair_loss:.2e}")
print(f"Release over {BOND:.1f} eV at 500 K: {release:.1e} 1/s")
print(f"Coulomb range if both charged: {onsager*1e9:.1f} nm")
print("all tests passed")
```

Running it gives:

```
Temperature 300 K; kT = 0.02585 eV
Contact radius 0.50 nm; shell 0.10 nm
Attempt rate 1.0e+13 1/s; contact prefactor 3.142e-09 cm3/s
Diffusion: prefactor 1.0e-04 cm2/s, barrier 0.20 eV
Contact barriers H, D: 0.300, 0.335 eV
Trap density 1.0e+17 cm^-3; H density 1.0e+13 cm^-3
Diffusivity H, D: 4.367e-08, 3.089e-08 cm2/s
Diffusion-limited d_H, d_D: 2.744e-14, 1.941e-14 cm3/s
Contact constants a_H, a_D: 2.867e-14, 7.403e-15 cm3/s
Capture constants k_H, k_D: 1.402e-14, 5.359e-15 cm3/s
Weights w_H, w_D: 0.5110, 0.2761
Intrinsic ratio rho = 3.872; diffusivity ratio = 1.4137
Measured ratio S = 2.616
Barrier gap misread as kT ln S: 0.0249 eV
Midpoint contact barrier: 0.3011 eV
S 5% high (error in k_D) gives rho = 4.140 (6.9% high)
Apparent barriers H, D: 0.2489, 0.2977 eV
Gap from slope of ln S: 0.0488 eV; true 0.0350 eV
Barrier 0.05 eV: a_H/d_H = 1.655e+04, w_H = 0.99994, S = 1.4138
Barrier 0.20 eV: a_H/d_H = 5.000e+01, w_H = 0.98039, S = 1.4619
Barrier 0.30 eV: a_H/d_H = 1.045e+00, w_H = 0.51096, S = 2.6161
Barrier 0.40 eV: a_H/d_H = 2.183e-02, w_H = 0.02137, S = 3.8198
Barrier 0.50 eV: a_H/d_H = 4.562e-04, w_H = 0.00046, S = 3.8712
T 200 K: w_H = 0.1312, rho = 7.620, S = 6.806
T 300 K: w_H = 0.5110, rho = 3.872, S = 2.616
T 400 K: w_H = 0.7332, rho = 2.760, S = 1.773
T 500 K: w_H = 0.8308, rho = 2.253, S = 1.556
Barrier 0.05 eV, no isotope gap (rho = 1): S = 1.4136
H2 inputs: 500 K, contact 1.0e-06 cm3/s, 1.50 eV
H2 diffusion: 5.0e-04 cm2/s, 0.45 eV
H2: a = 7.60e-22, d = 4.57e-15 cm3/s, a/d = 1.7e-07
H2/D2: rho = 2.2531, S = 2.2531
Time R^2/D = 57.3 ns; hop time = 9.54 ns
t = 0.1 us: S main 2.815, S fast contact 1.338
t = 10.0 us: S main 2.636, S fast contact 1.403
H lifetime 0.713 ms; S shift then 0.092 %
Lattice return sum G0 = 1.51639; hop length 0.50 nm
Lattice hops, one-site trap: d_H = 8.639e-15 cm3/s, w_H = 0.768, S = 1.983
Diffusion barrier +/-0.05 eV: D factor 6.92, S = 1.712 / 3.550
Tunnelling, quantum 0.10 eV: factors H, D 2.069, 1.397
Tunnelling: diffusivity ratio 2.094, S = 3.276
Film 10 nm: H captured 0.0027, H/D yield ratio 1.848
Film 100 nm: H captured 0.2027, H/D yield ratio 1.645
Thin-film yield limit S/delta = 1.851
H-H recombination / trap capture = 3.91e-04
Release over 2.5 eV at 500 K: 6.3e-13 1/s
Coulomb range if both charged: 14.3 nm
all tests passed
```
